# Why DFT+U can leave a half-occupied localized orbital ungapped: a program that tests the result

```python
"""
Result under test: the fully localized (Dudarev) DFT+U correction
    E_U = (Ueff/2) sum_spin Tr(n - n n),   V = Ueff (1/2 - n),   Ueff = U - J,
gives no potential shift when the occupation matrix n of each spin is 1/2 times
the identity. A half-filled band without spin polarization then stays metallic,
while a staggered moment m opens a direct gap Ueff*m.
Symbols: t, t2 = first- and second-neighbour hopping; kT = thermal energy;
n[spin, site] = occupations in a two-site cell. Energies are in eV.
The base functional is represented by a fixed tight-binding band.
"""
from itertools import product
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.optimize import brentq
from scipy.special import expit

U, J = 3.7, 0.7
Ueff = U - J
t, t2 = 0.25, 0.05
temperature = 340.0
kT = k_B * temperature / e_charge
base_exchange = 0.7
p_level, pd_hopping = -3.0, 1.0


# ---------- correction energy from explicit configuration averages ----------
def correction_energy(n_up, n_down):
    """Average interaction over independent occupations minus double counting."""
    p_up, p_down = np.linalg.eigvalsh(n_up), np.linalg.eigvalsh(n_down)
    size = len(p_up)
    prob = np.concatenate([p_up, p_down])
    interaction = 0.0
    for config in product((0, 1), repeat=2 * size):
        c = np.array(config)
        weight = np.prod(np.where(c == 1, prob, 1 - prob))
        a, b = c[:size].sum(), c[size:].sum()
        interaction += weight * (U * a * b
                                 + (U - J) / 2 * (a * (a - 1) + b * (b - 1)))
    a, b = p_up.sum(), p_down.sum()
    total = a + b
    double_counting = (U / 2 * total * (total - 1)
                       - J / 2 * (a * (a - 1) + b * (b - 1)))
    return interaction - double_counting


def slope(n_up, n_down, direction, h=1e-4):
    return (correction_energy(n_up + h * direction, n_down)
            - correction_energy(n_up - h * direction, n_down)) / (2 * h)


pauli = [np.eye(2), np.array([[0, 1], [1, 0]]),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]


def numeric_potential(n_up):
    """2x2 potential matrix from finite differences of the energy."""
    return sum(slope(n_up, np.eye(2) / 2, s) * s for s in pauli) / 2


rng = np.random.default_rng(3)
for _ in range(4):
    p, q = rng.random(3), rng.random(3)
    formula = Ueff / 2 * (np.sum(p - p**2) + np.sum(q - q**2))
    assert abs(correction_energy(np.diag(p), np.diag(q)) - formula) < 1e-10
n_general = np.array([[0.7, 0.1 + 0.2j], [0.1 - 0.2j, 0.35]])
assert np.allclose(numeric_potential(n_general),
                   Ueff * (np.eye(2) / 2 - n_general), atol=1e-7)

V_half = numeric_potential(np.eye(2) / 2)
assert np.max(np.abs(V_half)) < 1e-8
coherence = 0.4
V_coherent = numeric_potential(np.array([[0.5, coherence], [coherence, 0.5]]))
levels_coherent = np.linalg.eigvalsh(V_coherent)
split_coherent = levels_coherent[1] - levels_coherent[0]
assert abs(split_coherent - 2 * Ueff * coherence) < 1e-7
V_filled_empty = np.diag(numeric_potential(np.diag([1.0, 0.0]))).real
V_half_empty = np.diag(numeric_potential(np.diag([0.5, 0.0]))).real
assert np.allclose(V_filled_empty, [-Ueff / 2, Ueff / 2], atol=1e-7)
assert np.allclose(V_half_empty, [0, Ueff / 2], atol=1e-7)
third = np.eye(3) / 6
V_t2g = [slope(third, third, np.diag(row)) for row in np.eye(3)]
assert np.allclose(V_t2g, Ueff / 3, atol=1e-7)


def polarized_energy(m):
    return correction_energy(np.array([[(1 + m) / 2]]), np.array([[(1 - m) / 2]]))


E_half = polarized_energy(0.0)
for m in (0.0, 0.3, 0.8, 1.0):
    assert abs(polarized_energy(m) - Ueff / 4 * (1 - m**2)) < 1e-10

# ---------- self-consistent half-filled square lattice ----------
n_grid = 64
k = (np.arange(n_grid) + 0.5) * 2 * np.pi / n_grid
kx, ky = [x.ravel() for x in np.meshgrid(k, k)]
same_site = 4 * t2 * np.cos(kx) * np.cos(ky)
between = -2 * t * (np.cos(kx) + np.cos(ky))
band = same_site + between
bandwidth = band.max() - band.min()


def fermi(energy, mu):
    return expit(-(energy - mu) / kT)


def find_mu(energy, count, n_k):
    return brentq(lambda mu: fermi(energy, mu).sum() / n_k - count,
                  energy.min() - 2, energy.max() + 2, xtol=1e-13)


def one_cycle(n, u, exchange=0.0):
    V = u * (0.5 - n) - exchange / 2 * (n - n[::-1])
    H = np.zeros((2, len(kx), 2, 2))
    H[..., 0, 0] = same_site + V[:, 0, None]
    H[..., 1, 1] = same_site + V[:, 1, None]
    H[..., 0, 1] = H[..., 1, 0] = between
    energy, vec = np.linalg.eigh(H)
    mu = find_mu(energy, 2.0, len(kx))
    new = np.einsum('skb,skib->si', fermi(energy, mu), vec**2) / len(kx)
    return new, energy, mu, V


def solve(n, u, exchange=0.0):
    for _ in range(200):
        new, energy, mu, V = one_cycle(n, u, exchange)
        if np.max(np.abs(new - n)) < 1e-9:
            gap = energy[..., 1].min() - energy[..., 0].max()
            direct = (energy[..., 1] - energy[..., 0]).min()
            grand = -kT * np.logaddexp(0, -(energy - mu) / kT).sum() / len(kx)
            free = (grand + 2 * mu - np.sum(V * new)
                    + u / 2 * np.sum(new - new**2)) / 2
            return dict(n=new, V=V, gap=gap, direct=direct, free=free,
                        m=new[0, 0] - new[1, 0])
        n = new
    raise RuntimeError("self-consistency not reached")


stagger = np.array([[1.0, -1.0], [-1.0, 1.0]])
symmetric = solve(np.full((2, 2), 0.3), Ueff)
ordered = solve(0.5 + 0.1 * stagger, Ueff)
ordered_exchange = solve(0.5 + 0.1 * stagger, Ueff, base_exchange)
assert np.allclose(symmetric['n'], 0.5, atol=1e-8)
assert np.max(np.abs(symmetric['V'])) < 1e-7
assert symmetric['gap'] < 0
assert ordered['gap'] > 10 * kT
assert abs(ordered['direct'] - Ueff * ordered['m']) < 1e-6
assert ordered['free'] < symmetric['free']

# threshold from linear response, tested against one self-consistency cycle
mu0 = find_mu(band, 0.5, len(kx))
b = np.maximum(np.abs(between), 1e-6)
response = np.mean((fermi(same_site - b, mu0) - fermi(same_site + b, mu0)) / b)
U_threshold = 2 / response
for factor in (0.9, 1.1):
    seed = 1e-4
    out = one_cycle(0.5 + seed / 2 * stagger, factor * U_threshold)[0]
    assert abs((out[0, 0] - out[1, 0]) / seed - factor) < 1e-3
assert U_threshold < Ueff

# ---------- oxygen covalency: occupation leaves one half, metal remains ----------
n_d = 0.5
for _ in range(200):
    shift_d = Ueff * (0.5 - n_d)
    H = np.zeros((len(kx), 2, 2))
    H[:, 0, 0] = band + shift_d
    H[:, 1, 1] = p_level
    H[:, 0, 1] = H[:, 1, 0] = pd_hopping
    energy, vec = np.linalg.eigh(H)
    mu = find_mu(energy, 1.5, len(kx))
    new = np.sum(fermi(energy, mu) * vec[:, 0, :]**2) / len(kx)
    change, n_d = abs(new - n_d), new
    if change < 1e-10:
        break
assert change < 1e-10
shift_d = Ueff * (0.5 - n_d)
margin_below = mu - energy[:, 1].min()
margin_above = energy[:, 1].max() - mu
assert n_d > 0.5 and min(margin_below, margin_above) > 5 * kT

# ---------- exact Hubbard dimer in Fock space ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])


def annihilator(mode):
    op = np.eye(1)
    for j in range(4):
        op = np.kron(op, sign if j < mode else lower if j == mode else np.eye(2))
    return op


c = [annihilator(j) for j in range(4)]      # up 1, up 2, down 1, down 2
num = [a.T @ a for a in c]
count = np.rint(np.diag(sum(num))).astype(int)


def dimer(hop):
    H = Ueff * (num[0] @ num[2] + num[1] @ num[3])
    for i, j in ((0, 1), (2, 3)):
        H = H - hop * (c[i].T @ c[j] + c[j].T @ c[i])
    sector = {}
    for particles in (1, 2, 3):
        idx = np.where(count == particles)[0]
        sector[particles] = (idx, *np.linalg.eigh(H[np.ix_(idx, idx)]))
    gap = sector[3][1][0] + sector[1][1][0] - 2 * sector[2][1][0]
    return gap, sector[2]


atom_gap = dimer(0.0)[0]
exact_gap, (idx, pair_levels, pair_vectors) = dimer(t)
ground = np.zeros(16)
ground[idx] = pair_vectors[:, 0]
exact_n = np.array([ground @ x @ ground for x in num])
double_occ = ground @ num[0] @ num[2] @ ground
singlet_triplet = pair_levels[1] - pair_levels[0]
assert abs(atom_gap - Ueff) < 1e-10
assert np.allclose(exact_n, 0.5, atol=1e-10)
assert abs(exact_gap - (np.sqrt(Ueff**2 + 16 * t**2) - 2 * t)) < 1e-10
assert double_occ < 0.25 / 5

h_dimer = np.array([[0.0, -t], [-t, 0.0]])
bonding = np.linalg.eigh(h_dimer)[1][:, 0]
V_dimer = Ueff * (0.5 - bonding**2)
plus_u_levels = np.linalg.eigvalsh(h_dimer + np.diag(V_dimer))
plus_u_gap = plus_u_levels[1] - plus_u_levels[0]
assert abs(plus_u_gap - 2 * t) < 1e-10


def show(label, value, unit="", digits=3):
    value = 0.0 if abs(value) < 0.5 * 10**(-digits) else value
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (round model values)")
show("Coulomb U", U, "eV")
show("exchange J", J, "eV")
show("Ueff = U - J", Ueff, "eV")
show("first-neighbour hopping t", t, "eV")
show("second-neighbour hopping", t2, "eV")
show("bandwidth on the k grid", bandwidth, "eV")
show("temperature", temperature, "K", 0)
show("thermal energy kT", kT, "eV", 4)
print("LOCAL CORRECTION")
show("largest shift at n = 1/2 identity", np.max(np.abs(V_half)), "eV", 6)
show("correction energy per half-filled orbital", E_half, "eV")
show("shift of a filled level", V_filled_empty[0], "eV")
show("shift of an empty level", V_filled_empty[1], "eV")
show("off-diagonal occupation in counterexample", coherence)
show("level splitting in counterexample", split_coherent, "eV")
print("LATTICE, SYMMETRIC SOLUTION")
show("occupation per spin-orbital", symmetric['n'][0, 0], "", 6)
show("largest shift", np.max(np.abs(symmetric['V'])), "eV", 6)
show("folded-band gap (negative = overlap)", symmetric['gap'], "eV")
print("LATTICE, ANTIFERROMAGNETIC SOLUTION")
show("threshold Ueff for small staggered moment", U_threshold, "eV")
show("staggered moment m", ordered['m'], "Bohr magnetons")
show("majority occupation", ordered['n'][0, 0])
show("minority occupation", ordered['n'][1, 0])
show("majority shift", ordered['V'][0, 0], "eV")
show("minority shift", ordered['V'][1, 0], "eV")
show("smallest direct gap", ordered['direct'], "eV")
show("indirect gap", ordered['gap'], "eV")
show("free energy minus symmetric, per site",
     ordered['free'] - symmetric['free'], "eV")
print("HUBBARD DIMER AND ISOLATED SITE")
show("isolated-site charge gap", atom_gap, "eV")
show("exact dimer occupation per spin-orbital", exact_n[0])
show("exact dimer double occupancy per site", double_occ, "", 4)
show("exact dimer charge gap", exact_gap, "eV")
show("unpolarized DFT+U dimer gap", plus_u_gap, "eV")
show("gap missed in dimer", exact_gap - plus_u_gap, "eV")
print("NEGLECTED EFFECTS")
show("base-functional exchange parameter", base_exchange, "eV")
show("ordered indirect gap with base exchange", ordered_exchange['gap'], "eV")
show("oxygen level relative to d level", p_level, "eV")
show("oxygen-metal hopping", pd_hopping, "eV")
show("d occupation per spin with covalency", n_d)
show("common d shift with covalency", shift_d, "eV")
show("Fermi level above bottom of its band", margin_below, "eV")
show("Fermi level below top of its band", margin_above, "eV")
show("common shift, one electron in three t2g", V_t2g[0], "eV")
show("shift of empty orbital beside half-filled one", V_half_empty[1], "eV")
show("dimer singlet-triplet splitting", singlet_triplet, "eV", 4)
show("singlet-triplet splitting / kT", singlet_triplet / kT, "", 2)
print("PASS")
```

It prints:

```
INPUTS (round model values)
Coulomb U: 3.700 eV
exchange J: 0.700 eV
Ueff = U - J: 3.000 eV
first-neighbour hopping t: 0.250 eV
second-neighbour hopping: 0.050 eV
bandwidth on the k grid: 1.998 eV
temperature: 340 K
thermal energy kT: 0.0293 eV
LOCAL CORRECTION
largest shift at n = 1/2 identity: 0.000000 eV
correction energy per half-filled orbital: 0.750 eV
shift of a filled level: -1.500 eV
shift of an empty level: 1.500 eV
off-diagonal occupation in counterexample: 0.400
level splitting in counterexample: 2.400 eV
LATTICE, SYMMETRIC SOLUTION
occupation per spin-orbital: 0.500000
largest shift: 0.000000 eV
folded-band gap (negative = overlap): -0.199 eV
LATTICE, ANTIFERROMAGNETIC SOLUTION
threshold Ueff for small staggered moment: 0.524 eV
staggered moment m: 0.948 Bohr magnetons
majority occupation: 0.974
minority occupation: 0.026
majority shift: -1.422 eV
minority shift: 1.422 eV
smallest direct gap: 2.845 eV
indirect gap: 2.646 eV
free energy minus symmetric, per site: -0.418 eV
HUBBARD DIMER AND ISOLATED SITE
isolated-site charge gap: 3.000 eV
exact dimer occupation per spin-orbital: 0.500
exact dimer double occupancy per site: 0.0128
exact dimer charge gap: 2.662 eV
unpolarized DFT+U dimer gap: 0.500 eV
gap missed in dimer: 2.162 eV
NEGLECTED EFFECTS
base-functional exchange parameter: 0.700 eV
ordered indirect gap with base exchange: 3.372 eV
oxygen level relative to d level: -3.000 eV
oxygen-metal hopping: 1.000 eV
d occupation per spin with covalency: 0.537
common d shift with covalency: -0.111 eV
Fermi level above bottom of its band: 0.608 eV
Fermi level below top of its band: 1.220 eV
common shift, one electron in three t2g: 1.000 eV
shift of empty orbital beside half-filled one: 1.500 eV
dimer singlet-triplet splitting: 0.0811 eV
singlet-triplet splitting / kT: 2.77
PASS
```
